# Stable Recursion for Near-Field Heat Exchange between Planar Multilayers

## Result

Two planar stacks face each other across a vacuum gap $d$. Number the media of one stack from the gap inward: $0$ is vacuum, $1,\dots,N$ are layers of thickness $t_j$, and $N+1$ is an absorbing half-space. Let $R_j$ be the ratio of returning to ingoing wave at the far boundary of medium $j$. Then

$$R_N=r_N,\qquad R_j=\frac{r_j+R_{j+1}\phi_{j+1}^2}{1+r_jR_{j+1}\phi_{j+1}^2},\qquad \phi_j=e^{iq_jt_j},\tag{1}$$

$$a_0=1,\qquad a_{j+1}=a_j\frac{(1+r_j)\phi_{j+1}}{1+r_jR_{j+1}\phi_{j+1}^2},\tag{2}$$

$$J_j=|a_j|^2\,\mathrm{Re}\,[Y_j(1-R_j)(1+R_j^*)].\tag{3}$$

Here $q_j$ is the normal wavevector with $\mathrm{Im}\,q_j\ge0$, $Y_j$ an admittance, $r_j$ the reflection coefficient of one interface and $J_j$ the flux through interface $j$. Since $|\phi_j|\le1$, no growing exponential occurs. One mode is exchanged between the bodies with probability

$$\tau=\frac{J_0^{(1)}J_0^{(2)}\,|e^{iq_0d}|^2}{|q_0|^2\,|1-R_0^{(1)}R_0^{(2)}e^{2iq_0d}|^2}.\tag{4}$$

Replacing $J_0^{(2)}$ by $J_{\ell-1}^{(2)}-J_\ell^{(2)}$ gives the exchange with layer $\ell$ of body 2.

An ordinary transfer matrix does not fail in every respect. Its reflection ratio stays usable until the entries overflow. For strongly evanescent waves, exponential cancellation destroys its determinant and the fields marched deep into the stack, and with them the heat computed for the deep layers.

## Wave equation and flux

The media are passive, isotropic, nonmagnetic and local, and each body has one temperature. Fields vary as $e^{i(kx-\omega t)}$, and $k_0=\omega/c$. For s waves take $u=E_y$, $m=1$; for p waves $u=H_y$, $m=\varepsilon$. Maxwell's equations give, for p waves, $E_x=H_y'/(i\omega\varepsilon_0\varepsilon)$ and $E_z=-kH_y/(\omega\varepsilon_0\varepsilon)$. Inserting these in $\partial_zE_x-ikE_z=i\omega\mu_0H_y$, and treating s waves likewise, yields

$$\left(\frac{u'}{m}\right)'+\frac{q^2}{m}u=0,\qquad q^2=\varepsilon k_0^2-k^2 .\tag{5}$$

Continuity of the tangential fields makes $u$ and $u'/m$ continuous. The normal Poynting flux is a positive constant times $J=\mathrm{Im}(u^*u'/m)$. By (5), $J'=-w[u]$ with

$$w[u]=\mathrm{Im}\frac{q^2}{m}\,|u|^2-\mathrm{Im}\frac1m\,|u'|^2 .\tag{6}$$

This is $k_0^2\varepsilon''|E_y|^2$ for s waves and $(\varepsilon''/|\varepsilon|^2)(|H_y'|^2+k^2|H_y|^2)$ for p waves: the local absorption, which is not negative.

## The two recursions

Let $z_j$ be the far boundary of medium $j$, and write

$$u=a_j\left[e^{iq_j(z-z_j)}+R_je^{-iq_j(z-z_j)}\right],\qquad Y_j=q_j/m_j .$$

At $z_j$ this gives $u=a_j(1+R_j)$ and $u'/m=iY_ja_j(1-R_j)$. The ingoing wave at the near side of medium $j+1$ is $b=a_{j+1}/\phi_{j+1}$, and the returning one is $bP$ with $P=R_{j+1}\phi_{j+1}^2$. Continuity demands

$$a_j(1+R_j)=b(1+P),\qquad Y_ja_j(1-R_j)=Y_{j+1}b(1-P).$$

Multiply the first equation by $Y_j$, then add and subtract the second:

$$2Y_ja_j=b[(Y_j+Y_{j+1})+(Y_j-Y_{j+1})P],$$
$$2Y_ja_jR_j=b[(Y_j-Y_{j+1})+(Y_j+Y_{j+1})P].$$

With $r_j=(Y_j-Y_{j+1})/(Y_j+Y_{j+1})$, their ratio is (1). The first line gives $b/a_j=(1+r_j)/(1+r_jP)$, since $2Y_j/(Y_j+Y_{j+1})=1+r_j$; multiplication by $\phi_{j+1}$ gives (2). Nothing returns from the half-space, so $R_N=r_N$. Inserting $u$ and $u'/m$ at $z_j$ in $J$ gives (3).

For finite $r_j$ the denominator in (1) and (2) cannot vanish at real $\omega$ and $k$. If it did, a source-free field would exist with medium $j$ extended to infinity, feeding absorption below without any incident wave. Energy balance forces that absorption to zero, so the field vanishes in the absorbing half-space and, by continuity, everywhere. The denominator can still be small near a weakly damped guided mode, where the relative rounding error of $R_j$ grows as its inverse. For p waves $r_j$ itself diverges where $Y_j+Y_{j+1}=0$, which can happen only between two lossless media with permittivities of opposite sign; (1) and (2) must then be taken as limits.

In vacuum $Y_0=q_0$. For a propagating wave (3) gives $J_0=q_0(1-|R_0|^2)$. For an evanescent wave, $q_0=i\kappa$ and

$$J_0=\kappa\,\mathrm{Re}[i(1-R_0)(1+R_0^*)]=2\kappa\,\mathrm{Im}R_0 .\tag{7}$$

## From fluctuating currents to the exchange

Let $\Theta(\omega,T)=\hbar\omega/(e^{\hbar\omega/k_BT}-1)$; zero-point terms cancel in the net exchange. The fluctuation-dissipation theorem assigns to each current component, in a frequency interval $d\omega$, the mean-square density $(2/\pi)\,\omega\varepsilon_0\varepsilon''\Theta\,d\omega$, uncorrelated between points and directions.

Define $g(z,z')$ by equation (5) with $-\delta(z-z')$ on the right. For s waves a current $j$ in body 1 produces $E_y=i\omega\mu_0\int g\,j\,dz'$. The power absorbed in body 2 has density $\omega\varepsilon_0\varepsilon''\langle E_y^2\rangle$. Since $\omega^4\varepsilon_0^2\mu_0^2=k_0^4$, the absorbed spectrum per mode is

$$\frac{2}{\pi}\Theta\int_1\!dz'\!\int_2\!dz\;k_0^2\varepsilon''(z')\,k_0^2\varepsilon''(z)\,|g|^2=\frac{\Theta}{2\pi}\,\tau .$$

Thus $\tau$ is four times the double integral. For p waves the source enters as

$$H_y=-\int\frac{\partial_{z'}g\,j_x+ik\,g\,j_z}{\varepsilon(z')}\,dz' ,$$

after one integration by parts. The uncorrelated components produce the weight $(\varepsilon''/|\varepsilon|^2)(|\partial_{z'}g|^2+k^2|g|^2)$, which is $w$ acting on $z'$. The absorption supplies $w$ acting on $z$, and the factors $\omega\varepsilon_0$ cancel. Both polarizations therefore give

$$\tau=4\int_1dz'\int_2dz\;w_{z'}w_z[g].$$

For $z'$ in body 1 and $z$ in body 2, $|g|=|U_1(z')U_2(z)|/|\mathcal W|$, where $U_i$ decays into body $i$ and $\mathcal W=(U_1U_2'-U_1'U_2)/m$ is constant. Each loss integral equals the flux entering that body, because $J'=-w$. Put the surfaces at $0$ and $d$, and let $h=e^{iq_0d}$. In the gap

$$U_1=e^{-iq_0z}+R_0^{(1)}e^{iq_0z},\qquad U_2=h^{-1}e^{iq_0z}+R_0^{(2)}h\,e^{-iq_0z},$$

so $\mathcal W=2iq_0(h^{-1}-R_0^{(1)}R_0^{(2)}h)$. Then $\tau=4J_0^{(1)}J_0^{(2)}/|\mathcal W|^2$ is (4). Limiting the second integral to layer $\ell$ replaces the flux by its drop across that layer. For evanescent waves, (7) turns (4) into

$$\tau=\frac{4\,\mathrm{Im}R_0^{(1)}\,\mathrm{Im}R_0^{(2)}\,e^{-2\kappa d}}{|1-R_0^{(1)}R_0^{(2)}e^{-2\kappa d}|^2}.\tag{8}$$

Since $g(z,z')=g(z',z)$, the reverse flow has the same $\tau$. The net heat flux is

$$Q=\int_0^\infty\frac{d\omega}{2\pi}\,[\Theta(\omega,T_1)-\Theta(\omega,T_2)]\sum_{s,p}\int_0^\infty\frac{k\,dk}{2\pi}\,\tau .\tag{9}$$

In the evanescent part $k\,dk=\kappa^2\,d\ln\kappa$, which suits a logarithmic grid. Setting $\tau=1$ for propagating waves and zero otherwise must give $\sigma(T_1^4-T_2^4)$. For 500 K and 300 K both the mode sum and this law give 3084.7 W/m².

Equation (4) was also tested against a direct evaluation of the double integral for $\tau$, with $g$ obtained by inverting a finite-element form of (5). The emitter was a 30 nm lightly doped film on a doped half-space; the receiver had 40 nm doped and 30 nm lightly doped films on a doped half-space. The materials are those of the example below, at 0.06 eV and a 50 nm gap. For both polarizations, at $q_0=0.6k_0$ and $q_0=i/d$, the largest relative difference in any receiving layer was $8.2\times10^{-5}$.

## Error analysis

Let $\epsilon=2.2\times10^{-16}$ be the double-precision spacing at unity, and $H=\sum t_j$. For $\kappa\gg k_0\sqrt{|\varepsilon_j|}$ all layers have $q_j\approx i\kappa$.

**Recursion.** Differentiating (1) gives

$$\frac{\partial R_j}{\partial R_{j+1}}=\frac{(1-r_j^2)\,\phi_{j+1}^2}{(1+r_jR_{j+1}\phi_{j+1}^2)^2}.$$

An inherited error is multiplied by $e^{-2\kappa t_{j+1}}$ and a factor that is moderate away from resonance. In (2) relative errors add. Rounding the exponents contributes about $\epsilon\kappa H$, or $2\times10^{-14}$ at $\kappa H=110$. Subtractions remain where little is absorbed. The heat of a weakly absorbing layer has a relative error of order $\epsilon J_\ell/(J_{\ell-1}-J_\ell)$, and for a propagating wave the factor $1-|R_0|^2$ in $J_0$ loses digits when the body reflects almost everything.

For s waves at large $\kappa$, $r_j$ itself would subtract nearly equal wavevectors. Multiplying numerator and denominator by $q_j+q_{j+1}$ removes this:

$$r_j=\frac{q_j^2-q_{j+1}^2}{(q_j+q_{j+1})^2}=\frac{k_0^2(\varepsilon_j-\varepsilon_{j+1})}{(q_j+q_{j+1})^2}.$$

**Transfer matrix.** Let $M$ map the ingoing and returning amplitudes in the half-space to those in vacuum. Each interface contributes

$$\frac12\begin{pmatrix}1+\rho&1-\rho\\1-\rho&1+\rho\end{pmatrix},\qquad \rho=\frac{Y_{j+1}}{Y_j},$$

with determinant $\rho$, and each layer contributes $\mathrm{diag}(\phi^{-1},\phi)$, with determinant 1. Hence $\det M=Y_{N+1}/Y_0$, independent of $H$.

With no wave returning in the half-space, $R_0=M_{21}/M_{11}$. Both entries grow as $e^{\kappa H}$ and the growth divides out. The determinant is instead a difference of two products of order $e^{2\kappa H}$, so its relative error scales as $\epsilon e^{2\kappa H}$.

**Marching inward.** Start from $(1,R_0)$ and apply the inverse matrices. An error $\epsilon$ in $R_0$ excites the solution that grows as $e^{\kappa z}$, while the true field falls as $e^{-\kappa z}$. The relative error again scales as $\epsilon e^{2\kappa H}$ and reaches order one near $\kappa H=-\tfrac12\ln\epsilon\approx18$, or earlier with an unfavourable prefactor.

These statements were tested against 200-digit arithmetic for the eight-layer stack below, at 0.06 eV and 16 values of $\kappa H$ from 5 to 110. The recursion's relative error was at most $4.6\times10^{-16}$ in $R_0$ and $1.0\times10^{-14}$ in the field at the half-space. The matrix ratio was in error by at most $1.0\times10^{-15}$ for p waves, but $9.6\times10^{-12}$ for s waves, where $1-\rho$ suffers the interface subtraction. Separate p-wave evaluations gave these relative errors:

| $\kappa H$ | marched field | $\det M$ |
|---|---|---|
| 8 | $7.7\times10^{-8}$ | $2.3\times10^{-8}$ |
| 16 | 0.58 | 0.70 |
| 24 | $3.9\times10^{6}$ | $1.7\times10^{7}$ |
| 48 | $9.1\times10^{27}$ | 1.0 |

The marched errors in the table are 25 to 85 times $\epsilon e^{2\kappa H}$. A fit to the 16 scanned p-wave values gives a growth exponent of 2.002 per unit $\kappa H$. The last determinant error is no recovery: when the two rounded products coincide, their difference is zero and its relative error is 1. This happened in one of the ten scanned cases with $\kappa H>40$.

Overflow is a separate failure. With layers twenty times thicker and $\kappa=0.1$ nm⁻¹, $\kappa H=800$ exceeds the double-precision range of about 709, and the matrix ratio is no longer finite. The recursion still agreed with the high-precision reflection to better than $10^{-11}$.

## Example: doped In₂O₃ multilayers

Each body has four pairs of 50 nm doped and 50 nm lightly doped In₂O₃, doped layer first, on a doped half-space. The temperatures are 500 K and 300 K, and the gap is 50 nm. The permittivity is

$$\varepsilon=\varepsilon_\infty+\frac{(\varepsilon_s-\varepsilon_\infty)\omega_T^2}{\omega_T^2-\omega^2-i\omega\Gamma}-\frac{\omega_p^2}{\omega(\omega+i\gamma)},$$

with $\omega_p^2=ne^2/(\varepsilon_0m_e^*)$ and $\gamma=e/(m_e^*\mu)$. Rough parameters are $\varepsilon_\infty=4$, $\varepsilon_s=9$, $\hbar\omega_T=45$ meV, $\hbar\Gamma=3$ meV, $m_e^*=0.2$ electron masses, $\mu=100$ cm²/Vs, and $n=10^{19}$ or $10^{18}$ cm⁻³.

Consider a p mode at 0.06 eV with $\kappa=1/d=0.02$ nm⁻¹. The doped permittivity is $-12.26+10.29i$. Because $\kappa\gg k_0=3.04\times10^{-4}$ nm⁻¹, $r_0\approx(\varepsilon-1)/(\varepsilon+1)=1.097+0.088i$, and $\phi_1^2\approx e^{-2}=0.135$. With $R_1=-0.575+0.071i$, $P=-0.078+0.010i$, so

$$R_0\approx\frac{1.0189+0.0980i}{0.9138+0.0037i}\approx1.115+0.103i .$$

The full calculation gives $1.1157+0.1028i$. Modulus above one is allowed, since an evanescent wave alone carries no flux. Equation (8) gives

$$\tau=\frac{4(0.1028)^2(0.1353)}{0.695}=0.0082 .$$

The first layer takes 0.00768 of this and the half-space $4.1\times10^{-11}$. Deeper down, $R_7=-0.5706+0.0718i$ and $R_1=-0.5753+0.0711i$ nearly agree: at this $\kappa$ the recursion soon forgets where it began. Waves that decay slowly enough to reach the half-space do not forget it.

Integrated over all modes, the flux is 638 kW/m², or 63.8 W/cm², about 207 times the black-body value. Evanescent p waves carry 99.3% of it. Bare doped half-spaces at the same gap exchange 675 kW/m², so this layering lowers the flux by about 5%. Refining the quadrature by a factor 1.5 in each direction changed no layer's heat by more than $6.0\times10^{-5}$ in relative terms.

Doubling the gap lowers the flux to 154 kW/m², a factor 4.14. If $R_0$ did not depend on $k$, substituting $\kappa=x/d$ in the dominant evanescent part of (9) would give $d^{-2}$ and a factor 4; layer thickness and retardation break that scaling.

The first layer receives 77.2% of the heat, the next two 6.3% and 8.1%, and the half-space 2.8%, or 17.8 kW/m². Marching inward gives $-1.8\times10^{99}$ W/m² for the half-space. The grid extends to $\kappa=20/d$, where $\kappa H=160$ and the spurious growing wave dominates. Modes with $\kappa H>18$ carry about 6% of the total heat (the 7.1% in the output comes from cutting a coarse quadrature panel at this point), so they cannot be dropped from the whole calculation. Their true contribution to the half-space falls as $e^{-2\kappa(H+d)}$, since they must cross the gap and the stack, so a depth-dependent cutoff rescues that one number: marching restricted to $\kappa H<18$ gives 17.8 kW/m². The recursion needs no cutoff.

## Bearing on real films

In₂O₃ serves as a transparent conductor, usually with more carriers than here; the assumed mobility is high for a strongly tin-doped film. Lowering the hot body's mobility by 30%, with all else fixed, reduces the flux by 8.7%. The real crystal has several infrared lattice modes; splitting the single oscillator into two at ±20% changes the flux by −0.7%. The distance $v_F/\omega$ at the mean exchanged photon energy, 0.105 eV, is 2.4 nm, or 5% of the gap. A local permittivity is thus reasonable for $k\sim1/d$ and less so for the largest wavevectors. A nonretarded hydrodynamic estimate for bare doped half-spaces, with no electron current through the surface, lowers the flux by 4.5% to 6% as the pressure parameter $\beta^2$ runs from $v_F^2/3$ to $3v_F^2/5$; this is as large as the effect of the layering. Carriers spill a few nanometres into the lightly doped layers, where the Debye length is about 3.6 nm at 300 K; about $10^{12}$ cm⁻² crosses each interface, which raises the electron count of a light layer by roughly 40%, although a crude slab model of this transfer changes the flux by only about 1%. The free surface matters more, and the model omits its band bending. In the same local description a 3 nm depleted skin lowers the flux by about 9%, and a 2 nm accumulation layer of $3\times10^{12}$ to $10^{13}$ cm⁻² lowers it by 3 to 4%.

With a rough thermal conductivity of 10 W/mK, even the whole flux crossing the whole stack would cause a drop of 0.03 K, so a uniform temperature within the stack is consistent. The substrate must carry the heat too: across 0.5 mm of the same conductivity the drop would be about 32 K. The temperatures of the model are therefore those near the facing surfaces, not those at the back of the substrates. For a rough 4.5 eV barrier, tunnelling across the gap is suppressed by a factor with an exponent of roughly $-1100$, which is utterly negligible. Gap control matters more. The two computed gaps give a mean exponent of $\log_2 4.14=2.05$; if it holds near 50 nm, a gap 5 nm too narrow raises the flux by about 24%.

The numerical output follows.

## Table of computed values

```
Inputs: T 500 and 300 K, gap 50 nm, 8 layers of 50 nm
Carriers 1e+19 / 1e+18 cm^-3, mobility 100 cm2/Vs
Mass 0.2 m_e, eps_inf 4.0, eps_static 9.0
Lattice mode 45 meV, its damping 3 meV
Plasma energy doped / light: 0.2626 / 0.0830 eV
Drude damping: 0.0579 eV
Single p mode: photon 0.06 eV, k0 3.0406e-04 1/nm, kappa 0.020 1/nm
  eps doped -12.2647+10.2943j, eps light -3.3376+1.6821j
  R_8 = 0.626282-0.070710j
  R_7 = -0.570624+0.071761j
  R_6 = 0.575846-0.071156j
  R_1 = -0.575302+0.071149j
  R_0 = 1.115683+0.102846j
  tau total 0.00824, first layer 0.00768, substrate 4.068e-11
Finite-element test, worst relative difference: 8.2e-05
Recursion, worst relative error, p: R 4.4e-16, field 1.0e-14
Recursion, worst relative error, s: R 4.6e-16, field 1.0e-14
Matrix ratio M21/M11, worst error: p 1.0e-15, s 9.6e-12
p waves: kappa*H, relative error of marched field, of det M
  8  7.7e-08  2.3e-08
  16  5.8e-01  7.0e-01
  24  3.9e+06  1.7e+07
  48  9.1e+27  1.0e+00
Scan with kappa*H > 40: det M exactly zero in 1 of 10 cases
Growth exponent of marched error per kappa*H: 2.002
Overflow case: kappa*H = 800, matrix ratio finite: False
Black-body flux: 3084.7 W/m^2 (mode sum 3084.7)
Total heat flux, gap 50 nm: 638495.9 W/m^2 = 63.8496 W/cm^2
Ratio to black-body flux: 206.989
Total heat flux, gap 100 nm: 154323.3 W/m^2
Bare doped half-spaces, gap 50 nm: 674584.5 W/m^2
Share of evanescent p waves: 99.27 %
Share of evanescent s waves: 0.38 %
Share of modes with kappa*H > 18: 7.121 %
Mean photon energy of exchange: 0.1049 eV
  heat into layer 1: 492991.26 W/m^2 (77.21 %)
  heat into layer 2: 40376.57 W/m^2 (6.32 %)
  heat into layer 3: 51651.94 W/m^2 (8.09 %)
  heat into layer 4: 8823.05 W/m^2 (1.38 %)
  heat into layer 5: 15017.39 W/m^2 (2.35 %)
  heat into layer 6: 3527.25 W/m^2 (0.55 %)
  heat into layer 7: 6354.47 W/m^2 (1.00 %)
  heat into layer 8: 1985.69 W/m^2 (0.31 %)
  heat into substrate: 17768.32 W/m^2 (2.78 %)
Substrate heat by downward marching: -1.8e+99 W/m^2 (meaningless)
Quadrature change on refinement: 6.0e-05
Lattice mode split by +-20 %: flux changes -0.7 %
Hot-body mobility lower by 30 %: flux changes -8.7 %
Fermi energy 0.0846 eV, kT at 300 K 0.0259 eV
Electron travel v_F/omega: 2.42 nm, over gap 0.048
Debye length in light layers: 3.59 nm
Temperature drop over stack (10 W/mK, rough): 2.6e-02 K
Tunnelling exponent across gap (4.5 eV, rough): 1087
```
